\section*{Why semilocal errors need not cancel in Si/SiO2 valence offsets}

\section*{The belief}

\textbf{Q.} I take the Si/SiO$_2$ valence offset straight from a semilocal calculation. The gaps are wrong, I know, but the valence band belongs to the occupied states, which fix the density, and the density is good. Whatever error remains in one valence edge should be present in the other and drop out of the difference. What is wrong with that?

\textbf{A.} The density fixes one part of the offset and leaves the other part open. Let $s$ be the semiconductor, $o$ the oxide, and $\bar V$ the average electrostatic potential energy of an electron deep inside each. With $\mathrm{VBO}=E_v^s-E_v^o>0$, add and subtract the two averages:
\begin{equation}
\mathrm{VBO}=(E_v^s-\bar V^s)-(E_v^o-\bar V^o)+(\bar V^s-\bar V^o).
\end{equation}
The last bracket, the lineup, follows from the charge density through Poisson's equation. The first two are bulk band energies, and a Kohn--Sham eigenvalue is not in general an electron removal energy. The quasiparticle equation replaces $v_{xc}$ by the self-energy $\Sigma(E)$. If the Kohn--Sham orbital $|v\rangle$ is kept, its expectation value gives
\begin{equation}
E_v=\varepsilon_v+\delta,\qquad \delta=\langle v|\Sigma(E_v)-v_{xc}|v\rangle .
\end{equation}
If the density, and so the lineup, stays fixed, subtraction gives
\begin{equation}
\mathrm{VBO}_{QP}=\mathrm{VBO}_{KS}+\delta_s-\delta_o. \label{offset}
\end{equation}
Your cancellation is the statement $\delta_s=\delta_o$. A good density does not supply it.

\textbf{Q.} Could the gap errors sit in the conduction bands, with both valence edges right?

\textbf{A.} The gaps alone cannot exclude that. With $\mathrm{CBO}=E_c^o-E_c^s$,
\begin{equation}
\mathrm{VBO}+\mathrm{CBO}=(E_c^o-E_v^o)-(E_c^s-E_v^s)=E_g^o-E_g^s .
\end{equation}
If the two gap errors differ, at least one offset is wrong, but this sum does not say which. One has to evaluate $\Sigma$ at the valence edge.

\section*{A junction with a faultless density}

\textbf{Q.} Then show me a case where the density is beyond reproach and the valence offset is still wrong.

\textbf{A.} Take a ring with an even number of sites, one electron per site on average, and
\begin{equation}
H=-\sum_{b,\sigma}t_b\,(c^\dagger_{i\sigma}c_{j\sigma}+\mathrm{h.c.})
+\tfrac12\sum_{ij}V_{ij}(n_i-1)(n_j-1),
\end{equation}
where bond $b$ joins neighbours $i,j$. Strong and weak hoppings $t_s>t_w>0$ alternate. The interaction is $V(d)=U\,2^{-d}$ at a distance of $d$ sites. A junction has one pair of hoppings in one half and another pair in the other half, with the same $V$ throughout.

Replace $c_{i\sigma}$ by $(-1)^ic^\dagger_{i\sigma}$. Neighbours have opposite signs, so $-t\,c_i^\dagger c_j$ becomes $+t\,c_ic_j^\dagger=-t\,c_j^\dagger c_i$, which is the other half of the same hopping term. Also $n_i-1$ becomes $-(n_i-1)$, and the interaction is even in these factors. Thus $H$ is unchanged. A nondegenerate half-filled ground state then obeys $\langle n_i\rangle=2-\langle n_i\rangle$, so $\langle n_i\rangle=1$ on every site, including those at the interface.

The same argument without interaction shows that electrons in a constant potential have this density too. A semilocal $v_{xc}$, built from the site density and its local variations, is therefore one constant on both sides. There is no interface dipole, and the lineup is exactly zero.

\textbf{Q.} Which constant? You need it for $\delta$.

\textbf{A.} It drops out of the offset, but let us fix it. Since $n_i^2=n_i+2n_{i\uparrow}n_{i\downarrow}$,
\begin{equation}
\tfrac12U(n_i-1)^2=Un_{i\uparrow}n_{i\downarrow}-\tfrac12Un_i+\tfrac12U .
\end{equation}
The one-body term is $-U/2$ and the on-site Hartree potential is $+U$; the off-site electrostatic terms vanish because $\langle n_j\rangle=1$. Choosing $v_{xc}=-U/2$ cancels the remaining $+U/2$ and puts midgap at zero on both sides. The Kohn--Sham Hamiltonian is then the hopping alone.

For Bloch amplitudes $(a,b)e^{-ikl}$ in cell $l$, it gives
\begin{equation}
-f b=\varepsilon a,\qquad -f^*a=\varepsilon b,\qquad f(k)=t_s+t_we^{ik}.
\end{equation}
Hence $\varepsilon=\mp|f|$. The smallest $|f|$ is at $k=\pi$, so $\varepsilon_v=-(t_s-t_w)$ and the Kohn--Sham gap is $2(t_s-t_w)$.

\section*{What exchange does to the edge}

\textbf{Q.} Both sides now have the same density and the same $v_{xc}$. What is left to distinguish their corrections?

\textbf{A.} The bonding, which is in the density matrix and not in the site density. Let $\rho_{ij}$ be the density matrix for one spin. Exchange minus $v_{xc}$ is
\begin{equation}
\Sigma^x_{ij}=-\rho_{ij}V_{ij}+\tfrac12U\delta_{ij}.
\end{equation}
Its diagonal is zero because $\rho_{ii}=\tfrac12$. The valence states have $a=1/\sqrt2$ and $b=f^*/(\sqrt2|f|)$. Multiplying $a$ by $b^*$ and summing over $k$ gives, between site $A$ in cell 0 and site $B$ in cell $-m$,
\begin{equation}
\rho_{A0,B(-m)}=\tfrac12c_m,\qquad
c_m=\int_{-\pi}^{\pi}\frac{dk}{2\pi}\,e^{-imk}\frac{f(k)}{|f(k)|}.
\end{equation}
These sites are $|2m-1|$ apart. Between different sites of the same sublattice $\rho$ vanishes, since there the integrand is a pure phase factor.

At $k=\pi$ the edge state has $a=b$, and the Bloch factor between the two cells is $(-1)^m$. Its expectation value is therefore
\begin{equation}
\Sigma^x_v=-\tfrac12\sum_m(-1)^mV(|2m-1|)\,c_m. \label{exchange}
\end{equation}
The strong bond ($m=0$) lowers the edge and the weak bond ($m=1$) raises it.

Two limits show the range. For $t_w=0$, $c_0=1$ and the other coefficients vanish, so $\Sigma^x_v=-V(1)/2$. For $t_w\to t_s$, $f/|f|=e^{ik/2}$ on $-\pi<k<\pi$, and
\begin{equation}
c_m=\frac{\sin[(m-\frac12)\pi]}{(m-\frac12)\pi}
=\frac{2(-1)^{m+1}}{(2m-1)\pi}.
\end{equation}
Then
\begin{equation}
\Sigma^x_v=\sum_m\frac{V(|2m-1|)}{(2m-1)\pi}=0,
\end{equation}
because $m$ and $1-m$ give opposite terms. The exchange shift runs from zero to $-V(1)/2$ while the site density never changes.

\textbf{Q.} So a larger gap always means a larger correction?

\textbf{A.} No. The $c_m$ depend on $r=t_w/t_s$ alone. Doubling both hoppings doubles the Kohn--Sham gap and leaves $\Sigma^x_v$ as it was. Two such chains would show your cancellation at the exchange level. It is a property of that pair, and it has to be established for each pair.

\section*{Screening}

\textbf{Q.} Bare exchange is a poor guide in a solid. Silicon screens well and the oxide does not. Where does that enter?

\textbf{A.} Through $W$. In the random-phase approximation (RPA), with real orbitals $\phi$, occupied $p$ and empty $q$,
\begin{equation}
\chi^0_{ij}=-4\sum_{pq}\frac{\phi_{pi}\phi_{qi}\phi_{pj}\phi_{qj}}{\varepsilon_q-\varepsilon_p},
\qquad W=V+V\chi^0W=(1-V\chi^0)^{-1}V .
\end{equation}
The factor 4 is two spins times two time orderings. At finite frequency, let excitation $\lambda$ have energy $\Omega_\lambda$ and produce the potential $w^\lambda_i$ at site $i$. Then
\begin{equation}
W_{ij}(\omega)-V_{ij}=\sum_\lambda w_i^\lambda w_j^\lambda
\left[\frac1{\omega-\Omega_\lambda+i0}-\frac1{\omega+\Omega_\lambda-i0}\right].
\end{equation}
The correlation self-energy is $(i/2\pi)\int d\omega'\,G_0(\omega+\omega')[W(\omega')-V]$. For an occupied orbital the pole of $G_0$ lies in the upper half plane, so close the contour below and collect $\omega'=\Omega_\lambda$. For an empty orbital close it above and collect $\omega'=-\Omega_\lambda$. The result is
\begin{equation}
\Sigma^c_{ij}(\omega)=\sum_{n\lambda}
\frac{\phi_{ni}\phi_{nj}w_i^\lambda w_j^\lambda}{\omega-\varepsilon_n\pm\Omega_\lambda},
\end{equation}
with $+$ for occupied and $-$ for empty $n$. One-shot $G_0W_0$ solves $E=\varepsilon_v+\Sigma^x_v+\Sigma^c_v(E)$.

For a transparent static version, neglect $\omega-\varepsilon_n$ beside $\Omega_\lambda$. Let $W^p=W(0)-V$, so that $W^p_{ij}=-2\sum_\lambda w^\lambda_iw^\lambda_j/\Omega_\lambda$. The occupied sum gives $\rho_{ij}$ and the empty sum $\delta_{ij}-\rho_{ij}$:
\begin{align}
\Sigma^c_{ij}&\simeq\sum_\lambda\frac{w_i^\lambda w_j^\lambda}{\Omega_\lambda}
[\rho_{ij}-(\delta_{ij}-\rho_{ij})]\nonumber\\
&=-\rho_{ij}W^p_{ij}+\tfrac12\delta_{ij}W^p_{ii}.
\end{align}
This is the static Coulomb-hole plus screened-exchange form, COHSEX. Its diagonal is zero here because $\rho_{ii}=\tfrac12$. Adding $\Sigma^x$ leaves $-\rho_{ij}W_{ij}$ between different sites: bond order times screened interaction.

\section*{Numbers}

\textbf{Q.} Put in numbers. How large is the failure?

\textbf{A.} Let $U=4$ eV. The narrow-gap chain has hoppings 2.5 and 2.0 eV, the wide-gap chain 4.0 and 1.0 eV. These are model parameters, not fits to Si and SiO$_2$. The Kohn--Sham edges are $-0.5$ and $-3.0$ eV, so the uncorrected offset is 2.5 eV.

A hand estimate checks the wide chain. To first order in $r$, $f/|f|=1+ir\sin k$, hence $c_0=1$ and $c_{\pm1}=\pm r/2$. Equation~\eqref{exchange} becomes
\begin{equation}
\Sigma^x_v\simeq-\tfrac12\left[V(1)\left(1-\tfrac r2\right)+V(3)\tfrac r2\right].
\end{equation}
With $r=0.25$, $V(1)=2$ eV and $V(3)=0.5$ eV this is $-\frac12(1.75+0.0625)=-0.91$ eV. The full sum gives $-0.888$ eV. For the narrow chain, where $r=0.8$ is not small, the full sum gives $-0.424$ eV.

Correlation adds $+0.024$ eV on the narrow side and $-0.044$ eV on the wide side. The $G_0W_0$ shifts in 80-site rings are thus $-0.400$ and $-0.932$ eV, and equation~\eqref{offset} gives
\begin{equation}
\mathrm{VBO}_{QP}=2.500-0.400+0.932=3.032\ \mathrm{eV}.
\end{equation}
The wide-gap edge moves 2.3 times as far as the narrow-gap edge. The Kohn--Sham offset is 0.53 eV too small relative to $G_0W_0$, although its density is exact.

\textbf{Q.} By your own figures the correlation terms are tiny. Is screening the cause at all?

\textbf{A.} It is one of two causes, and the size of the correlation term does not measure it. Of the 0.532 eV, bare exchange supplies $0.888-0.424=0.464$ eV and correlation 0.068 eV, but the correlation term on each side is a net result of contributions of both signs. The static form lets us exchange the two $W$ matrices, though it makes each chain's own shift about 0.09 eV deeper than $G_0W_0$ does. The narrow chain's bands shift by $-0.485$ eV with their own $W$ and by $-0.617$ eV with that of the wide chain. The wide chain's bands shift by $-0.720$ eV with the narrow chain's $W$ and by $-1.018$ eV with their own. The wide chain's $W$ gives the deeper edge for either set of bands, and the wide chain's stronger dimerisation deepens it for either $W$. This is not a rule that less screening always means a deeper edge: with no screening at all the shifts are the bare exchange values, $-0.424$ and $-0.888$ eV, both shallower than with the wide chain's $W$. How much of the difference is credited to the bands and how much to $W$ depends on the order of replacement: of the static difference of 0.533 eV, the change of $W$ accounts for 0.132 eV with the narrow chain's bands and for 0.298 eV with the wide chain's. There is no unique percentage.

Nor does screening simply scale exchange down in the static form. The narrow chain's static shift, $-0.485$ eV, exceeds its bare exchange shift in size, although $W$ on its strong bond is 1.53 eV against a bare 2 eV. The strong and weak bonds enter the edge sum with opposite signs, and $W$ is reduced on both, so their net term hardly changes: about $-0.37$ eV bare and $-0.36$ eV screened. The excess comes from more distant pairs, where $W$ lies above $V$; for the $m=-1$ pair, three sites apart, it is 0.63 eV against a bare 0.5 eV. For this chain the excess does not survive the frequency dependence of $W$: the $G_0W_0$ shift, $-0.400$ eV, is smaller in size than the bare exchange shift, $-0.424$ eV.

On the wide chain's strong bond $W$ is 2.19 eV, above the bare value. An isolated dimer shows how this can happen. Its charge can only move from one site to the other, so its full response matrix $\chi=(1-\chi^0V)^{-1}\chi^0$, which gives $W=V+V\chi V$, is $-\kappa(1,-1)^T(1,-1)$ with $\kappa>0$. The potentials of unit charges on the two sites project onto this mode as $U-V(1)$ and $V(1)-U$, and
\begin{equation}
W_{AB}=V(1)-\kappa[U-V(1)][V(1)-U]=V(1)+\kappa[U-V(1)]^2 .
\end{equation}

\textbf{Q.} $G_0W_0$ is itself an approximation. Perhaps it invents the difference.

\textbf{A.} Ten-site rings can be diagonalized with all their electrons, and the edge is then $E(N)-E(N-1)$ without any self-energy. With five cells, the sign of one hopping is reversed so that $k=\pi$ remains an allowed wave vector; the particle--hole argument holds for either sign. The offsets are 2.500 eV for Kohn--Sham, 2.766 eV for $G_0W_0$ and 2.709 eV exactly. At this ring size the sign is confirmed. $G_0W_0$ overshoots by 0.057 eV, about 27\% of the exact correction of 0.209 eV.

These are not bulk offsets. The $G_0W_0$ shift of the narrow chain is $-0.672$ eV in the small ring and $-0.400$ eV in the large one, while that of the wide chain hardly changes. The small ring therefore understates the $G_0W_0$ correction, through the narrow side.

\textbf{Q.} And may bulk shifts be used at a junction?

\textbf{A.} In an 80-site junction, the self-energy on bonds in the middle of each half agrees with the bulk value to within 0.001 eV. That test was made at the midgap energy and with a short-ranged $V$. It supports adding bulk shifts far from the interface; it does not cover oxide layers a few atoms thick, or the long-ranged Coulomb interaction.

\section*{Back to Si/SiO$_2$}

\textbf{Q.} How much of this carries over to the real interface?

\textbf{A.} Equation~\eqref{offset} does, as long as the semilocal density gives a sound lineup and the Kohn--Sham orbitals are adequate. The model removes the general argument for cancellation. It does not give the size of the effect in SiO$_2$. Its site density is also blind to the bonds, whereas the density of a real material contains the bond charge, so a semilocal $v_{xc}$ there differs between the two sides and $\delta$ is measured from that potential. For the size of the effect one needs self-energies of the actual materials; published $GW$ calculations find the valence edge lowered more in the oxide than in silicon, by an amount that depends on the starting functional and the $GW$ scheme. The oxide's upper valence states are oxygen lone pairs in a weakly screening medium, which makes a large correction plausible, but my chains contain no lone pairs.

One feature must not be carried over. Particle--hole symmetry moves the model's conduction edge up by as much as the valence edge moves down: the wide gap grows from 6.0 to 7.865 eV, half of it at each edge. SiO$_2$ has no such symmetry.

\textbf{Q.} So I cannot repair my offset by opening the oxide gap to its measured value?

\textbf{A.} Not from the gap alone. If you raise only the conduction band, the valence offset keeps its whole error; if you split the change in half, you have assumed a symmetry. Take the lineup from the semilocal interface calculation. Then compute $\delta$ for each bulk valence edge, with the same functional and pseudopotentials as in the interface, and converge each edge by itself, since a converged gap can hide a common drift of both its edges.

\section*{Table of computed values}
\begin{verbatim}
on-site interaction U = 4.0 eV; V halves per site
narrow: hoppings = 2.5, 2.0 eV
narrow: KS gap = 1.000 eV; G0W0 gap = 1.800 eV
narrow: KS edge = -0.500 eV; G0W0 edge = -0.900 eV
narrow: Sigma_x = -0.424 eV; Sigma_c = 0.024 eV
narrow: infinite-chain Sigma_x = -0.424 eV
narrow: edge shift = -0.400 eV
narrow: 56-site G0W0 edge = -0.901 eV
narrow: static W on site = 2.722 eV
narrow: static W strong, weak bond = 1.527, 1.155 eV
wide: hoppings = 4.0, 1.0 eV
wide: KS gap = 6.000 eV; G0W0 gap = 7.865 eV
wide: KS edge = -3.000 eV; G0W0 edge = -3.932 eV
wide: Sigma_x = -0.888 eV; Sigma_c = -0.044 eV
wide: infinite-chain Sigma_x = -0.888 eV
wide: edge shift = -0.932 eV
wide: 56-site G0W0 edge = -3.932 eV
wide: static W on site = 3.519 eV
wide: static W strong, weak bond = 2.193, 1.635 eV
bulk valence offset, KS = 2.500 eV
bulk valence offset, G0W0 = 3.032 eV
offset correction = 0.532 eV
ratio of edge shifts, wide/narrow = 2.33
COHSEX shift, narrow bands with narrow W = -0.485 eV
COHSEX shift, narrow bands with wide W = -0.617 eV
COHSEX shift, wide bands with narrow W = -0.720 eV
COHSEX shift, wide bands with wide W = -1.018 eV
narrow strong-bond Sigma: junction = -0.7287 eV, bulk = -0.7284 eV
narrow weak-bond Sigma: junction = -0.3707 eV, bulk = -0.3707 eV
wide strong-bond Sigma: junction = -1.0537 eV, bulk = -1.0537 eV
wide weak-bond Sigma: junction = -0.1147 eV, bulk = -0.1147 eV
junction KS density error = 1.1e-15 electrons/site
small junction exact density error = 8.3e-13 electrons/site
10-site narrow edge: KS = -0.500, G0W0 = -1.172, exact = -1.205 eV
10-site wide edge: KS = -3.000, G0W0 = -3.938, exact = -3.914 eV
10-site offset: KS = 2.500, G0W0 = 2.766, exact = 2.709 eV
\end{verbatim}
